# McLachlan's first-order correction to Hückel spin populations in π radicals: a numerical check

```python
"""McLachlan spin populations (Rydberg units). Tested by independent roads:
ZDO Fock matrix vs four-index integrals; polarizabilities vs finite differences
and contour quadrature; first-order formula vs coupling derivative of SCF UHF;
SOMO/polarization split vs natural orbitals and <S^2>; one extra diagonalization."""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

beta, lam, Q, R, g11 = -0.18, 1.2, -2.3e-8, 2.65, 0.8
gam = -2*lam*beta
eigh = np.linalg.eigh
def huckel(N, bonds):
    H = np.zeros((N, N))
    for r, s in bonds:
        H[r, s] = H[s, r] = beta
    return H
def dens(H, m):
    C = eigh(H)[1][:, :m]
    return C @ C.T
def pol(H, occ, vir):   # sum-over-states one-spin polarizability, 1/Ry
    e, C = eigh(H)
    return sum(2*np.outer(C[:, i]*C[:, a], C[:, i]*C[:, a])/(e[i]-e[a]) for i in occ for a in vir)
def resp(H, m, V):      # first-order diagonal density change for a general V
    e, C = eigh(H)
    W = C.T @ V @ C
    return sum(2*C[:, i]*C[:, a]*W[i, a]/(e[i]-e[a]) for i in range(m) for a in range(m, len(H)))
def somo2(H, n):
    return eigh(H)[1][:, n]**2
def first_order(H, n, th, g=gam):
    N = len(H)
    pa, pb = pol(H, range(n+1), range(n+1, N)), pol(H, range(n), range(n, N))
    return somo2(H, n) - g*(th*pa+(1-th)*pb) @ somo2(H, n)
def one_diag(H, n, l, variant=0):
    Hp = H + np.diag(2*l*beta*somo2(H, n))
    if variant == 0:
        return somo2(H, n) + np.diag(dens(Hp, n) - dens(H, n))
    return np.diag(dens(Hp, n+1) - dens(H, n))
def gmat(Pa, Pb, G):    # ZDO two-electron parts of F^alpha, F^beta
    J = np.diag(G @ np.diag(Pa+Pb))
    return J - Pa*G, J - Pb*G
def uhf(H, n, G, th, g):  # SCF UHF, interaction scaled by g, H = F^alpha + th K at the start
    Pa, Pb = dens(H, n+1), dens(H, n)
    Ga, Gb = gmat(Pa, Pb, G)
    ref = (1-th)*Ga + th*Gb
    for _ in range(20000):
        Ga, Gb = gmat(Pa, Pb, G)
        Na, Nb = dens(H+g*(Ga-ref), n+1), dens(H+g*(Gb-ref), n)
        err = max(abs(Na-Pa).max(), abs(Nb-Pb).max())
        Pa, Pb = (Pa+Na)/2, (Pb+Nb)/2
        if err < 1e-13:
            return Na, Nb
    raise RuntimeError("no convergence")
def s2(Pa, Pb):
    return 0.75 + np.trace(Pb) - np.trace(Pa @ Pb)
def nat1(Pa, Pb):
    w, U = eigh(Pa+Pb)
    return U[:, np.argmin(abs(w-1))]**2
def ohno(xy):
    d2 = ((xy[:, None]-xy[None])**2).sum(-1)
    return 2/np.sqrt(d2+(2/g11)**2)
row = lambda v, f="{:8.4f}": " ".join(f.format(x) for x in v)

allyl = huckel(3, [(0, 1), (1, 2)])
benzyl = huckel(7, [(0, 1), (1, 2), (2, 3), (3, 4), (4, 5), (5, 6), (6, 1)])
buta = huckel(4, [(0, 1), (1, 2), (2, 3)])
xyb = np.array([[2*R, 0]]+[[R*np.cos(k*np.pi/3), R*np.sin(k*np.pi/3)] for k in range(6)])
xyd = np.array([[k*R*np.sqrt(3)/2, (k % 2)*R/2] for k in range(4)])

# step 1: ZDO Fock matrix from the general four-index UHF expression
G = ohno(xyb); I = np.eye(7)
eri = np.einsum('rs,tu,rt->rstu', I, I, G)
rng = np.random.default_rng(1)
A, B = rng.normal(size=(2, 7, 7)); A, B = A+A.T, B+B.T
full = np.einsum('rstu,tu->rs', eri, A+B) - np.einsum('rtsu,tu->rs', eri, A)
assert abs(full-gmat(A, B, G)[0]).max() < 1e-12

h, g = 1e-5, 1e-4
for H, n, xy in [(benzyl, 3, xyb), (buta, 2, xyd), (buta, 1, xyd)]:
    N = len(H); e, C = eigh(H); c0 = C[:, n]
    pa, pb = pol(H, range(n+1), range(n+1, N)), pol(H, range(n), range(n, N))
    for s in range(N):  # polarizabilities and their difference by finite differences
        E = np.zeros((N, N)); E[s, s] = h
        for m, p in ((n+1, pa), (n, pb)):
            assert abs(np.diag(dens(H+E, m)-dens(H-E, m))/(2*h)-p[:, s]).max() < 1e-6
        assert abs((somo2(H+E, n)-somo2(H-E, n))/(2*h)-(pa-pb)[:, s]).max() < 1e-6
    assert abs(pa.sum(0)).max() < 1e-12 and abs(pb.sum(0)).max() < 1e-12
    dv = pol(H, range(n), range(n+1, N))
    for th in (0, 0.5, 1):
        for Gm in (gam*np.eye(N), ohno(xy)):
            K = np.outer(c0, c0)*Gm
            (a1, b1), (a2, b2) = uhf(H, n, Gm, th, g), uhf(H, n, Gm, th, -g)
            slope = np.diag(a1-b1-a2+b2)/(2*g)
            assert abs(slope-(resp(H, n+1, -th*K)-resp(H, n, (1-th)*K))).max() < 1e-6
            W = C.T @ K @ C
            lead = sum((W[i, a]/(e[i]-e[a]))**2 for i in range(n) for a in range(n+1, N))
            num = (s2(*uhf(H, n, Gm, th, 1e-2))+s2(*uhf(H, n, Gm, th, -1e-2))-1.5)/2e-4
            assert abs(num-lead) < 5e-3*lead + 1e-7
            if Gm[0, 1] == 0:  # one-centre model: atom-atom formula and its split
                assert abs(slope-(first_order(H, n, th)-c0**2)).max() < 1e-6
                assert abs(slope-(nat1(a1, b1)-nat1(a2, b2))/(2*g)+gam*dv @ c0**2).max() < 1e-6
    for var in (0, 1):  # one diagonalization: exact sum, correct slope
        assert abs(one_diag(H, n, lam, var).sum()-1) < 1e-12
        sl = lam*(one_diag(H, n, g, var)-one_diag(H, n, -g, var))/(2*g)
        # level order is fixed by H, SOMO density too, so only the sign of lambda changes
        assert abs(sl-(first_order(H, n, var)-c0**2)).max() < 1e-6
# pairing consequences and sign theorem
pb = pol(benzyl, range(3), range(3, 7))
assert abs(pol(benzyl, range(4), range(4, 7))-pb).max() < 1e-11
for th in (0, 0.5, 1):
    assert abs(first_order(buta, 2, th)-first_order(buta, 1, 1-th)).max() < 1e-12
assert abs(first_order(buta, 2, 0)-first_order(buta, 1, 0)).max() > 1e-2
for r in (1, 3, 5):
    for s in (0, 2, 4, 6):
        f = lambda y: (np.linalg.inv(1j*y*I-benzyl)[r, s]**2).real/np.pi
        assert abs(quad(f, 0, np.inf)[0]-pb[r, s]) < 1e-6 and pb[r, s] > -1e-12
err = [abs(one_diag(benzyl, 3, l)-first_order(benzyl, 3, 0, -2*l*beta)).max() for l in (0.02, 0.01)]
order = np.log2(err[0]/err[1]); assert abs(order-2) < 0.1
# allyl closed forms
L = sp.symbols('L', positive=True); ex = -L/(2*sp.sqrt(L**2+8))
assert sp.simplify(sp.series(ex, L, 0, 3).removeO()+L/(4*sp.sqrt(2))) == 0
fa, da = first_order(allyl, 1, 0), one_diag(allyl, 1, lam)
assert abs(fa[1]+lam/(4*2**.5)) < 1e-12 and abs(fa[0]-.5-lam/(8*2**.5)) < 1e-12
assert abs(da[1]-float(ex.subs(L, lam))) < 1e-12

mT = 1e3*pc['Rydberg constant times hc in J'][0]/(abs(pc['electron g factor'][0])*pc['Bohr magneton'][0])
eV = pc['Rydberg constant times hc in eV'][0]
print(f"inputs: alpha = 0 Ry, beta = {beta} Ry ({beta*eV:.3f} eV), lambda = {lam}")
print(f"gamma = -2 lambda beta = {gam:.4f} Ry ({gam*eV:.3f} eV)")
print(f"Q = {Q:.2e} Ry = {Q*mT:.3f} mT; Ohno gamma11 = {g11} Ry, R = {R} bohr")
print("ALLYL (atoms 1 2 3; populations dimensionless)")
print("levels (Ry):        ", row(eigh(allyl)[0]))
print("mixing lambda/(4 sqrt2): %.4f" % (lam/(4*2**.5)))
print("rho first order:    ", row(fa)); print("rho one diag:       ", row(da))
print("rho SCF UHF:        ", row(np.diag(np.subtract(*uhf(allyl, 1, gam*np.eye(3), .5, 1)))))
e, C = eigh(benzyl); r0 = C[:, 3]**2
Hp = benzyl-gam*np.diag(r0); ep = eigh(Hp)[0]; assert ep[3]-ep[2] > 0.01
print("BENZYL"); print("levels H (Ry): ", row(e)); print("levels H' (Ry):", row(ep))
print(f"gap 3-4 of H' = {ep[3]-ep[2]:.4f} Ry")
print("columns:                 CH2     ipso    ortho     meta     para")
dv = pol(benzyl, range(3), range(4, 7)); f0 = first_order(benzyl, 3, 0); d0 = one_diag(benzyl, 3, lam)
Pa, Pb = uhf(benzyl, 3, gam*I, .5, 1)
K = np.outer(C[:, 3], C[:, 3])*G
for lab, v in [("rho Hueckel", r0), ("alpha' shift (Ry)", -gam*r0),
               ("pi(r,CH2) (1/Ry)", 2*pb[:, 0]), ("beta*pi(r,CH2)", 2*beta*pb[:, 0]),
               ("beta*pi(r,o)+(r,o')", 2*beta*(pb[:, 2]+pb[:, 6])), ("beta*pi(r,para)", 2*beta*pb[:, 4]),
               ("drho DV part", -gam*dv @ r0), ("drho SOMO part", f0-r0+gam*dv @ r0),
               ("rho first order", f0), ("sum_D c^2", np.diag(dens(benzyl, 3))),
               ("sum_D c'^2", np.diag(dens(Hp, 3))), ("rho one diag", d0),
               ("rho SCF UHF", np.diag(Pa-Pb)), ("a_H one diag (1e-8 Ry)", Q*d0*1e8),
               ("a_H one diag (mT)", Q*d0*mT),
               ("drho Ohno 1-centre", resp(benzyl, 3, -np.diag(np.diag(K)))),
               ("drho Ohno full K", resp(benzyl, 3, -K))]:
    print(f"{lab:22s}", row(v[:5]))
print("(ipso carries no proton; its a_H entry is not observable)")
W = C.T @ np.diag(gam*r0) @ C
lead = sum((W[i, a]/(e[i]-e[a]))**2 for i in range(3) for a in range(4, 7))
print(f"<S^2> leading order = {0.75+lead:.4f}, SCF UHF = {s2(Pa, Pb):.4f} (hbar^2)")
print(f"one-diag error at lambda 0.02, 0.01: {err[0]:.3e} {err[1]:.3e}, order {order:.3f}")
print("BUTADIENE ions (atoms 1 2)"); print("levels (Ry):", row(eigh(buta)[0]))
print("rho Hueckel:", row(somo2(buta, 2)[:2]))
for th in (0, 0.5, 1):
    print(f"theta={th}: anion", row(first_order(buta, 2, th)[:2]), " cation", row(first_order(buta, 1, th)[:2]))
for var in (0, 1):
    print(f"one diag theta={var}: anion", row(one_diag(buta, 2, lam, var)[:2]),
          " cation", row(one_diag(buta, 1, lam, var)[:2]))
print("ALL CHECKS PASSED")
```

Output:

```
inputs: alpha = 0 Ry, beta = -0.18 Ry (-2.449 eV), lambda = 1.2
gamma = -2 lambda beta = 0.4320 Ry (5.878 eV)
Q = -2.30e-08 Ry = -2.700 mT; Ohno gamma11 = 0.8 Ry, R = 2.65 bohr
ALLYL (atoms 1 2 3; populations dimensionless)
levels (Ry):          -0.2546   0.0000   0.2546
mixing lambda/(4 sqrt2): 0.2121
rho first order:       0.6061  -0.2121   0.6061
rho one diag:          0.5976  -0.1953   0.5976
rho SCF UHF:           0.7214  -0.4429   0.7214
BENZYL
levels H (Ry):   -0.3782  -0.2267  -0.1800  -0.0000   0.1800   0.2267   0.3782
levels H' (Ry):  -0.4342  -0.3123  -0.2135  -0.1468   0.1518   0.1808   0.3422
gap 3-4 of H' = 0.0667 Ry
columns:                 CH2     ipso    ortho     meta     para
rho Hueckel              0.5714   0.0000   0.1429   0.0000   0.1429
alpha' shift (Ry)       -0.2469  -0.0000  -0.0617  -0.0000  -0.0617
pi(r,CH2) (1/Ry)        -2.2864   0.7351   0.3977   0.0551   0.6457
beta*pi(r,CH2)           0.4115  -0.1323  -0.0716  -0.0099  -0.1162
beta*pi(r,o)+(r,o')     -0.1432  -0.1455   0.4151  -0.2665  -0.0085
beta*pi(r,para)         -0.1162  -0.0397  -0.0042  -0.1323   0.4290
drho DV part             0.0589  -0.1225   0.0699  -0.0752   0.0740
drho SOMO part           0.1789   0.0000  -0.0486   0.0000  -0.0817
rho first order          0.8092  -0.1225   0.1642  -0.0752   0.1352
sum_D c^2                0.2143   0.5000   0.4286   0.5000   0.4286
sum_D c'^2               0.6099   0.3168   0.4464   0.4148   0.3509
rho one diag             0.9671  -0.1832   0.1606  -0.0852   0.0651
rho SCF UHF              0.7817  -0.2971   0.4079  -0.3371   0.3739
a_H one diag (1e-8 Ry)  -2.2243   0.4213  -0.3695   0.1959  -0.1498
a_H one diag (mT)       -2.6111   0.4945  -0.4337   0.2300  -0.1759
drho Ohno 1-centre       0.4403  -0.2268   0.0395  -0.1392  -0.0141
drho Ohno full K         0.2576  -0.1341   0.0259  -0.0805  -0.0144
(ipso carries no proton; its a_H entry is not observable)
<S^2> leading order = 0.7796, SCF UHF = 1.0858 (hbar^2)
one-diag error at lambda 0.02, 0.01: 4.516e-05 1.125e-05, order 2.004
BUTADIENE ions (atoms 1 2)
levels (Ry):  -0.2912  -0.1112   0.1112   0.2912
rho Hueckel:   0.3618   0.1382
theta=0: anion   0.4578   0.0422  cation   0.4098   0.0902
theta=0.5: anion   0.4338   0.0662  cation   0.4338   0.0662
theta=1: anion   0.4098   0.0902  cation   0.4578   0.0422
one diag theta=0: anion   0.4577   0.0423  cation   0.4172   0.0828
one diag theta=1: anion   0.4023   0.0977  cation   0.4577   0.0423
ALL CHECKS PASSED
```
